Student: Position commutes with itself. How can the position of a silicon nanobeam at one time fail to commute with its position at another?

Lecturer: Because the later position contains the earlier momentum. Model the fundamental mode as one undamped harmonic coordinate, with H = p²/(2m) + mω²x²/2 and [x, p] = iħ. Take ω/(2π) = 10 MHz and an assumed effective mass m = 10⁻¹⁶ kg, so the lengths we compute belong to this model. With U = exp(−iHt/ħ) and t ≥ 0, a Heisenberg operator is A(t) = U†AU; x and p without an argument refer to t = 0. The equation dA(t)/dt = (i/ħ)[H, A(t)] gives dx(t)/dt = p(t)/m and dp(t)/dt = −mω²x(t), whose solution is

x(t) = x cos ωt + [p/(mω)] sin ωt.  (1)

The first term commutes with x, and [p, x] = −iħ, so

[x(t), x(0)] = −[iħ/(mω)] sin ωt.  (2)

For states with finite variances, Robertson's inequality ΔA ΔB ≥ |⟨[A, B]⟩|/2 then gives

Δx(t) Δx(0) ≥ ħ|sin ωt|/(2mω).  (3)

Student: So the first measurement disturbs the second?

Lecturer: No sequence of measurements entered the derivation. The two factors in (3) are standard deviations on separate, identically prepared copies, each measured once.

Student: Couldn't dimensional analysis have given me (2)?

Lecturer: Up to one function. The constants ħ, m and ω have independent dimensions. They fix a time 1/ω and a length x₀ = √[ħ/(2mω)], and t supplies one dimensionless variable, θ = ωt. The commutator is a squared length, so it is x₀² times a function of θ. The dynamics makes that function −2i sin θ, and the bound becomes x₀²|sin θ|. Here x₀ = 91.6 fm and 1/ω = 15.9 ns. At fixed ω and t the bound scales as 1/m, with no crossover in the mass.

Student: But resizing a beam changes its mass and frequency together.

Lecturer: Then multiply all its dimensions by λ, assuming linear continuum elasticity, no prestress, and fixed density and moduli. The mass goes as λ³. The frequency is √(modulus/density) divided by a length, times a shape factor, so it goes as 1/λ. Hence x₀ ∝ 1/λ, and the largest value of the bound falls as 1/λ².

Student: I distrust the free-particle limit. As ω → 0, your x₀ diverges.

Lecturer: And sin θ vanishes at the rate that keeps x₀² sin θ finite. For θ ≪ 1,

[x(t), x(0)] = −(iħt/m)(1 − θ²/6 + …).

The leading term is the free-particle result, which also follows from x(t) = x + pt/m. The bound starts as ħt/(2m), and the spring lowers it at relative order θ². Setting θ²/6 equal to 1% gives t = 3.898 ns; solving for the same reduction with the full sine gives 3.904 ns. The free line ħt/(2m) reaches the ceiling x₀² at θ = 1, which marks the crossover.

Student: And for θ ≫ 1 the bound settles at that ceiling?

Lecturer: It is periodic, so it has no long-time limit. It first reaches x₀² at the quarter period, 25 ns, and returns to zero at the half period, 50 ns. At θ = nπ, with n an integer, (1) reads x(t) = (−1)ⁿx, which commutes with x. For θ = nπ + δ with small δ, the bound is x₀²|δ|(1 − δ²/6 + …), so the free-particle form recurs around each zero. It stays below 1% of the ceiling within 0.159 ns on either side of those times. If you instead make θ large by raising ω at fixed t and m, the ceiling itself falls as 1/ω and the bound tends to zero.

Student: A lower bound could be far below anything attainable. Does any state reach it?

Lecturer: Take the Gaussian ψ(x) ∝ exp[−x²/(4σ²) + iCx²/(2ħσ²)], with σ > 0 and C real. It has zero means and

Δx(0) = σ,  ⟨xp + px⟩/2 = C,  (Δp)² = ħ²/(4σ²) + C²/σ².

Square (1), average, and multiply by σ²:

[Δx(t) Δx(0)]² = x₀⁴ sin²θ + [σ² cos θ + C sin θ/(mω)]².  (4)

At any chosen time with sin θ ≠ 0, the choice C = −mωσ² cot θ removes the second term and gives equality in (3). Where sin θ = 0, the product is σ², which can be made as small as you like.

Student: You tuned the correlation to the time. Suppose I prepare C = 0.

Lecturer: Then the width is your remaining parameter. For sin θ cos θ ≠ 0, define z = (σ²/x₀²)|cot θ|. By (4), the product divided by the bound is √(1 + z²). For a narrow packet, z ≪ 1, this is 1 + z²/2 + …, so the bound is approached. For a wide packet, z ≫ 1, it is z[1 + 1/(2z²) + …], and the product approaches σ²|cos θ|, which contains no ħ.

Student: Then I should make the packet as narrow as possible.

Lecturer: That raises the later spread. With C = 0, (4) gives

[Δx(t)]² = σ² cos²θ + (x₀⁴/σ²) sin²θ.

The product of these two terms is independent of σ, so their sum is least when they are equal. That happens at the crossover z = 1, where σ² = x₀²|tan θ|. The minimum is x₀²|sin 2θ|, which for small θ becomes (ħt/m)(1 − 2θ²/3 + …). For a delay of 1 ns, the best initial width is 23.0 fm and the later spread is 32.4 fm.

Student: Surely heating the beam washes all this out.

Lecturer: The right side of (2) is a multiple of the identity, so its mean is the same in every state. Temperature changes the spreads. Prepare the mode in equilibrium at temperature T and let it evolve in isolation. The new dimensionless variable is u = ħω/(2kT), with k Boltzmann's constant. Level n = 0, 1, 2, … has ⟨x⟩ = 0, ⟨x²⟩ = (2n + 1)x₀² and probability (1 − q)qⁿ, where q = exp(−2u). This state is stationary, so the two spreads are equal, and summing the series gives

Δx(t) Δx(0) = x₀²(1 + q)/(1 − q) = x₀² coth u.  (5)

In the cold regime, u ≫ 1, this is x₀²[1 + 2 exp(−2u) + …], which approaches equality in (3) at the quarter period. In the hot regime, u ≪ 1, it is [kT/(mω²)](1 + u²/3 + …). The two leading terms cross at u = 1, that is, at T* = ħω/(2k). This temperature is independent of the mass and scales as 1/λ.

Student: On which side is our beam?

Lecturer: T* = 0.240 mK, so both 10 mK and 300 K lie on the hot side. At the first, the spread is 591 fm and the product exceeds the ceiling x₀² by a factor of 41.7. At the second, the spread is 102 pm and the factor is 1.25 × 10⁶.

Student: With the product that far above the bound, what does the commutator still determine?

Lecturer: The response to a push. An impulse J at t = 0 replaces p by p + J. By (1), it shifts ⟨x(t)⟩ by

J sin θ/(mω) = (iJ/ħ)⟨[x(t), x(0)]⟩,

whatever the temperature. The factor ħ cancels, and for small θ the shift is the free flight Jt/m.

Student: Does that depend on having a constant spring and no drive?

Lecturer: It rests on unitary evolution of one coordinate under a Hamiltonian at most quadratic in x and p, whose coefficients may depend on time. The Heisenberg equations are then linear and coincide with the classical ones, so x(t) = a(t)x + b(t)p + d(t), with ordinary functions a, b and d. Therefore

[x(t), x(0)] = −iħb(t),  Δx(t) Δx(0) ≥ ħ|b(t)|/2,

where b(t) is the classical displacement per unit initial impulse. A driving force independent of x changes d and leaves b unchanged. The constant spring has b = sin ωt/(mω), and the free particle has b = t/m.